# Energy-conserving electron-phonon collisions with paired emission and absorption events: a numerical check

```python
"""Paired-event discretisation of the electron-phonon collision integral.

Result under test: each event joins electron energies E_lo and E_hi = E_lo + quantum
through one phonon bin. Its two directions share one weight s*W:
    emission = s W f_hi (1 - f_lo) (N + 1),   absorption = s W f_lo (1 - f_hi) N.
phi = ln(f/(1-f)) is interpolated linearly from the energy nodes, and electrons are
deposited on the nodes with the same shares. Then number and total energy are
conserved, a common temperature gives no heating, and entropy cannot decrease.
The shared cap s <= 1 bounds the loss from a node by a multiple of its own f,
so that a short enough explicit time step keeps f positive.
f: electron occupation, N: phonon occupation, g and G: states and modes per nm^3.
Internal units: eV, nm, ps.  Material parameters are rough silicon-like values.
"""
import numpy as np
from scipy import constants as const, sparse
from scipy.optimize import brentq
from scipy.special import expit

HBAR = const.hbar / const.e * 1e12                 # eV ps
KB = const.k / const.e                             # eV / K
MASS_UNIT = 1e6 / const.e                          # kg -> eV ps^2 / nm^2
M_LONG, M_TRANS = 0.92, 0.19                       # in free-electron masses
M_REL = (M_LONG * M_TRANS**2) ** (1 / 3)
MASS = M_REL * const.m_e * MASS_UNIT
RHO = 2330e-27 * MASS_UNIT                         # eV ps^2 / nm^5
VALLEYS = 6
XI = 6.0                                           # acoustic potential, eV
D_G = 110.0                                        # intervalley field, eV / nm
SOUND, BEND = 9.0, -0.2                            # nm/ps and nm^2/ps
QUANTUM_G = 0.062                                  # eV
EMAX, STEP, DQ = 1.5, 0.010, 0.1                   # eV, eV, 1/nm
CAP = 4.0                                          # largest f_interpolated / f_node
DENSITY = 1e-3                                     # electrons per nm^3
T_HOT, T_LAT = 1200.0, 300.0                       # K
WCM3 = const.e * 1e12 * 1e21                       # eV/(nm^3 ps) -> W/cm^3


def acoustic_omega(q):
    return SOUND * q + BEND * q**2


def acoustic_coupling(q):
    return XI**2 * HBAR * q**2 / (2 * RHO * acoustic_omega(q))


def intervalley(quantum, field, final_valleys):
    w0 = quantum / HBAR
    return (lambda q: w0 + 0 * q,
            lambda q: field**2 * HBAR / (2 * RHO * w0) + 0 * q,
            final_valleys, VALLEYS * final_valleys)


# branch = (omega(q), volume*|matrix element|^2, final valleys, phonon spheres)
ACOUSTIC = (acoustic_omega, acoustic_coupling, 1, 1)
G_TYPE = intervalley(QUANTUM_G, D_G, 1)


def left_node(energy, step):
    count = int(round(EMAX / step)) + 1
    return np.clip(np.floor(energy / step).astype(int), 0, count - 2)


def hat_matrix(energy, step):
    """Linear shares of each energy on the two surrounding nodes."""
    count = int(round(EMAX / step)) + 1
    left = left_node(energy, step)
    share = energy / step - left
    row = np.arange(len(energy))
    return sparse.csr_matrix(
        (np.r_[1 - share, share], (np.r_[row, row], np.r_[left, left + 1])),
        shape=(len(energy), count))


class Events:
    def __init__(self, branches, cell):
        self.cap = CAP
        qmax = 2 * np.sqrt(2 * MASS * EMAX) / HBAR
        q = (np.arange(int(np.ceil(qmax / DQ))) + 0.5) * DQ
        low, weight, mode = [], [], []
        quanta, modes, branch_id = [], [], []
        for b, (omega, coupling, final, spheres) in enumerate(branches):
            for qm in q:
                quantum = HBAR * omega(qm)
                index = len(quanta)
                quanta.append(quantum)
                branch_id.append(b)
                shell = (qm + DQ / 2)**3 - (qm - DQ / 2)**3
                modes.append(spheres * shell / (6 * np.pi**2))
                e_q = (HBAR * qm)**2 / (2 * MASS)
                bottom = (e_q - quantum)**2 / (4 * e_q)
                span = EMAX - quantum - bottom
                if span <= 0:
                    continue
                n = int(np.ceil(span / cell))
                low.append(bottom + (np.arange(n) + 0.5) * span / n)
                w = (VALLEYS * final * MASS**2 / (2 * np.pi**3 * HBAR**5)
                     * qm * coupling(qm) * DQ * span / n)
                weight.append(np.full(n, w))
                mode.append(np.full(n, index))
        self.low = np.concatenate(low)
        self.weight = np.concatenate(weight)
        self.mode = np.concatenate(mode)
        self.quanta, self.G = np.array(quanta), np.array(modes)
        self.quantum = self.quanta[self.mode]
        self.high = self.low + self.quantum
        self.branch = np.array(branch_id)[self.mode]
        self.q = np.tile(q, len(branches))[self.mode]
        self.LO, self.HI = hat_matrix(self.low, STEP), hat_matrix(self.high, STEP)
        self.LOT, self.HIT = self.LO.T.tocsr(), self.HI.T.tocsr()
        self.lo_left = left_node(self.low, STEP)
        self.hi_left = left_node(self.high, STEP)

    def bracket(self, f_lo, f_hi, N):
        occ = N[self.mode]
        return (self.weight * f_hi * (1 - f_lo) * (occ + 1),
                self.weight * f_lo * (1 - f_hi) * occ)

    def interpolate(self, f):
        """Occupations at both ends of each event, and the shared cap s."""
        phi = np.log(f / (1 - f))
        f_lo, f_hi = expit(self.LO @ phi), expit(self.HI @ phi)
        smaller = np.minimum(f[:-1], f[1:])
        ratio = np.minimum(smaller[self.lo_left] / f_lo, smaller[self.hi_left] / f_hi)
        return f_lo, f_hi, np.minimum(1.0, self.cap * ratio)

    def rates(self, f, N):
        f_lo, f_hi, s = self.interpolate(f)
        em, ab = self.bracket(f_lo, f_hi, N)
        return s * em, s * ab

    def derivatives(self, f, N):
        em, ab = self.rates(f, N)
        net = em - ab
        df = (self.LOT @ net - self.HIT @ net) / g
        dN = np.bincount(self.mode, net, minlength=len(self.G)) / self.G
        return df, dN

    def heat(self, f, N):
        em, ab = self.rates(f, N)
        return self.quantum @ (em - ab)

    def capped_share(self, f, N):
        """Part of the uncapped gross energy exchange in events with s < 1."""
        f_lo, f_hi, s = self.interpolate(f)
        em, ab = self.bracket(f_lo, f_hi, N)
        gross = self.quantum * (em + ab)
        return gross[s < 1].sum() / gross.sum()

    def loss_bound(self, N):
        """Upper bound of the relative loss rate of any node, 1/ps."""
        occ = N[self.mode]
        out = self.HIT @ (self.weight * (occ + 1)) + self.LOT @ (self.weight * occ)
        return np.max(self.cap * out / g)

    def bose(self, T):
        return 1 / np.expm1(self.quanta / (KB * T))


# Node densities: hat-function integrals of the density of states dos*sqrt(E)
nodes = np.arange(int(round(EMAX / STEP)) + 1) * STEP
dos = VALLEYS * MASS * np.sqrt(2 * MASS) / (np.pi**2 * HBAR**3)
second_integral = dos * 4 / 15 * nodes**2.5
slope = np.diff(second_integral) / STEP
g = np.diff(np.r_[0.0, slope, dos * 2 / 3 * EMAX**1.5])
assert np.isclose(g.sum(), dos * 2 / 3 * EMAX**1.5, rtol=1e-11)
assert np.isclose(g @ nodes, dos * 2 / 5 * EMAX**2.5, rtol=1e-11)


def fermi(T, density=DENSITY):
    mu = brentq(lambda x: g @ expit((x - nodes) / (KB * T)) - density, -3, 1)
    return expit((mu - nodes) / (KB * T)), mu


def temperature_of(f):
    n, u = g @ f, g @ (nodes * f)
    return brentq(lambda T: g @ (nodes * fermi(T, n)[0]) - u, 150, 1600)


table = Events([ACOUSTIC, G_TYPE], STEP)
f_hot, mu_hot = fermi(T_HOT)
N_lat = table.bose(T_LAT)
em_hot, ab_hot = table.rates(f_hot, N_lat)
net_hot = em_hot - ab_hot
branch_heat = np.bincount(table.branch, table.quantum * net_hot)
heat_hot = branch_heat.sum()


def direct_heat(branch):
    """Golden rule summed over pairs k, k' with a narrow Gaussian delta function."""
    omega, coupling, final, _ = branch
    d_e, d_t, sigma = 0.005, 0.001, 0.002
    e1 = ((np.arange(300) + 0.5) * d_e)[:, None, None]
    e2 = e1 + ((np.arange(-10, 80) + 0.5) * d_t)[None, :, None]
    cosine, w_cos = np.polynomial.legendre.leggauss(60)
    k1 = np.sqrt(2 * MASS * e1) / HBAR
    k2 = np.sqrt(2 * MASS * np.maximum(e2, 0)) / HBAR
    q = np.sqrt(np.maximum(k1**2 + k2**2 - 2 * k1 * k2 * cosine, 1e-12))
    quantum = HBAR * omega(q)
    delta = np.exp(-((e2 - e1 - quantum) / sigma)**2 / 2) / (sigma * np.sqrt(2 * np.pi))
    f1, f2 = (expit((mu_hot - e) / (KB * T_HOT)) for e in (e1, e2))
    N = 1 / np.expm1(quantum / (KB * T_LAT))
    value = k1 * k2 * coupling(q) * quantum * delta * w_cos
    value = value * (f2 * (1 - f1) * (N + 1) - f1 * (1 - f2) * N)
    front = 2 * VALLEYS * final * 2 * np.pi / HBAR * 8 * np.pi**2 / (2 * np.pi)**6
    return front * (MASS / HBAR**2)**2 * value.sum() * d_e * d_t


direct = np.array([direct_heat(ACOUSTIC), direct_heat(G_TYPE)])
assert np.allclose(branch_heat, direct, rtol=0.01), (branch_heat, direct)


def entropy(f, N):
    electron = -g @ (f * np.log(f) + (1 - f) * np.log1p(-f))
    return electron + table.G @ ((N + 1) * np.log1p(N) - N * np.log(N))


# Random states, mild (cap idle) and rough (cap active)
rng = np.random.default_rng(4)
worst_energy = worst_number = worst_entropy = 0.0
smallest_cap = {}
for spread in (0.3, 1.5):
    smallest_cap[spread] = 1.0
    for _ in range(5):
        f = f_hot * np.exp(spread * rng.uniform(-1, 1, len(g)))
        N = N_lat * np.exp(0.3 * rng.uniform(-1, 1, len(N_lat)))
        smallest_cap[spread] = min(smallest_cap[spread], table.interpolate(f)[2].min())
        em, ab = table.rates(f, N)
        df, dN = table.derivatives(f, N)
        total = g @ (nodes * df) + table.G @ (table.quanta * dN)
        worst_energy = max(worst_energy, abs(total) / (table.quantum @ (em + ab)))
        worst_number = max(worst_number, abs(g @ df) / (em + ab).sum())
        production = (em - ab) @ np.log(em / ab)
        eps = 1e-5
        numeric = (entropy(f + eps * df, N + eps * dN)
                   - entropy(f - eps * df, N - eps * dN)) / (2 * eps)
        assert production > 0
        worst_entropy = max(worst_entropy, abs(numeric / production - 1))
assert smallest_cap[0.3] == 1.0 and smallest_cap[1.5] < 1.0
assert worst_energy < 1e-12 and worst_number < 1e-12
assert worst_entropy < 1e-4

# Common temperature: no net heat in total, nor in any single event
worst_balance = worst_event = 0.0
for T in (100.0, 300.0, 1200.0):
    for density in (1e-4, 1e-3, 1e-1):
        em, ab = table.rates(fermi(T, density)[0], table.bose(T))
        worst_balance = max(worst_balance,
                            abs(table.quantum @ (em - ab)) / (table.quantum @ em))
        worst_event = max(worst_event, np.max(np.abs(em / ab - 1)))
assert worst_balance < 1e-11 and worst_event < 1e-9
heat_cold = table.heat(fermi(200.0)[0], N_lat)
assert heat_hot > 0 > heat_cold

# Faulty alternatives (the spurious heat from linear f varies strongly in size, and
# also in sign, with the node spacing, so a small value on one grid is accidental)
f_eq = fermi(T_LAT)[0]
em_eq, ab_eq = table.rates(f_eq, N_lat)
gross_eq = table.quantum @ em_eq
em, ab = table.bracket(table.LO @ f_eq, table.HI @ f_eq, N_lat)
linear_heat = table.quantum @ (em - ab)
coarse = Events([ACOUSTIC, G_TYPE], 2 * STEP)
unpaired_heat = gross_eq - coarse.quantum @ coarse.rates(f_eq, N_lat)[1]
jump = STEP * np.round(table.quantum / STEP)
rounding_loss = net_hot @ (table.quantum - jump) / heat_hot
assert abs(linear_heat) > 1e-6 * gross_eq
assert abs(unpaired_heat) > 1e-3 * gross_eq
assert abs(rounding_loss) > 1e-3


# Interpolation error for a distribution that is not Fermi-Dirac
def mixture(e):
    return 0.01 * np.exp(-e / (KB * 600)) + 0.002 * np.exp(-e / (KB * 1500))


def interpolation_error(step):
    grid = np.arange(int(round(EMAX / step)) + 1) * step
    phi = np.log(mixture(grid) / (1 - mixture(grid)))
    f_lo = expit(hat_matrix(table.low, step) @ phi)
    f_hi = expit(hat_matrix(table.high, step) @ phi)
    approx = table.bracket(f_lo, f_hi, N_lat)[0]
    exact = table.bracket(mixture(table.low), mixture(table.high), N_lat)[0]
    return table.quantum @ np.abs(approx - exact) / (table.quantum @ exact)


err_20, err_10 = interpolation_error(0.020), interpolation_error(0.010)
assert 3.4 < err_20 / err_10 < 4.6


# Cooling with explicit Euler steps
def cool(dt, duration, times=()):
    f, N = f_hot.copy(), N_lat.copy()
    marks = {int(round(t / dt)): t for t in times}
    saved = []
    for s in range(int(round(duration / dt)) + 1):
        if s in marks:
            saved.append((marks[s], f.copy(), N.copy()))
        if s < int(round(duration / dt)):
            df, dN = table.derivatives(f, N)
            f, N = f + dt * df, N + dt * dN
            assert f.min() > 0, ("electron occupation", s, nodes[np.argmin(f)])
            assert f.max() < 1 and N.min() > 0, ("upper limit or phonons", s)
    return f, N, saved


DT, DURATION = 0.001, 1.0
bound = table.loss_bound(N_lat)
assert 2 * DT * bound < 1
f_end, N_end, saved = cool(DT, DURATION, (0.0, 0.1, 0.2, 0.5, 1.0))
f_big, _, _ = cool(2 * DT, DURATION)
lost = g @ (nodes * (f_hot - f_end))
gained = table.G @ (table.quanta * (N_end - N_lat))
drift = abs(gained / lost - 1)
assert lost > 0 and drift < 1e-8
step_change = (g @ (nodes * f_big)) / (g @ (nodes * f_end)) - 1
assert abs(step_change) < 0.02
history = [entropy(f, N) for _, f, N in saved]
assert np.all(np.diff(history) > 0)
capped = [table.capped_share(f, N) for _, f, N in saved]
assert max(capped) < 0.01

# The same cooling without the cap: at this time step an electron occupation turns
# non-positive; whether, when and where this happens depends on the step
table.cap = np.inf
f, N = f_hot.copy(), N_lat.copy()
failure = None
for s in range(int(round(DURATION / DT))):
    df, dN = table.derivatives(f, N)
    f, N = f + DT * df, N + DT * dN
    if f.min() <= 0 or N.min() <= 0:
        failure = ((s + 1) * DT, nodes[np.argmin(f)], f.min(), N.min())
        break
table.cap = CAP
assert failure is not None and failure[2] <= 0 < failure[3]

# Sizes of neglected effects
f_phonons = Events([intervalley(0.047, 20.0, 4), intervalley(0.059, 20.0, 4)], STEP)
f_ratio = f_phonons.heat(f_hot, f_phonons.bose(T_LAT)) / heat_hot
alpha = 0.5
dos_factor = (1 + 2 * alpha * table.low) * np.sqrt(1 + alpha * table.low)
dos_mean = (table.quantum * net_hot) @ dos_factor / heat_hot
mass_factor = (M_LONG + 2 * M_TRANS) / 3 / M_REL
scatter = (em_hot + ab_hot).sum() / DENSITY
e_squared = const.e / (4 * np.pi * const.epsilon_0) * 1e9
q_debye = np.sqrt(4 * np.pi * e_squared * DENSITY / (11.7 * KB * T_HOT))
is_ac = table.branch == 0
ac_heat = (table.quantum * net_hot)[is_ac]
q_ac = ac_heat @ table.q[is_ac] / ac_heat.sum()

pick = np.argmax(np.where(table.branch == 1, em_hot, 0))
lo_row, hi_row = table.LO[pick], table.HI[pick]
print(f"Mass {M_REL:.4f} m_e; valleys {VALLEYS}; density {DENSITY*1e21:.1e} cm^-3")
print(f"Acoustic potential {XI:.1f} eV; g-type field {D_G*1e7:.2e} eV/cm")
print(f"Sound speed {SOUND:.1f} nm/ps; bending {BEND:.1f} nm^2/ps; "
      f"mass density {RHO/MASS_UNIT*1e27:.0f} kg/m^3")
print(f"g-type quantum {QUANTUM_G*1e3:.1f} meV; node spacing {STEP*1e3:.1f} meV; "
      f"top {EMAX:.2f} eV; q bin {DQ:.2f} 1/nm")
print(f"Nodes {len(g)}; phonon bins {len(table.G)}; paired events {len(table.low)}")
print(f"Electrons {T_HOT:.0f} K, lattice {T_LAT:.0f} K; chemical potential "
      f"{mu_hot*1e3:.1f} meV; largest f {f_hot.max():.2e}")
print(f"Sample event: E_lo {table.low[pick]*1e3:.3f}, E_hi {table.high[pick]*1e3:.3f} meV")
for name, row in (("lower", lo_row), ("upper", hi_row)):
    parts = ", ".join(f"{nodes[j]*1e3:.0f} meV: {v:.4f}"
                      for j, v in zip(row.indices, row.data))
    print(f"  {name} shares on nodes  {parts}")
print(f"  emission {em_hot[pick]*1e21:.4e}, absorption {ab_hot[pick]*1e21:.4e} "
      "events/(cm^3 ps)")
for name, a, b in zip(("acoustic", "g-type"), branch_heat, direct):
    print(f"Heat {name}: paired {a*WCM3:.4e}, direct k,k' sum {b*WCM3:.4e} W/cm^3")
print(f"Total heat {heat_hot*WCM3:.4e} W/cm^3 = {heat_hot/DENSITY:.4f} eV/ps per electron")
print(f"Heat with electrons at 200 K: {heat_cold*WCM3:.3e} W/cm^3")
print(f"Random states, relative energy defect {worst_energy:.1e}, number {worst_number:.1e}")
print(f"Smallest cap s: mild states {smallest_cap[0.3]:.3f}, "
      f"rough states {smallest_cap[1.5]:.3f}")
print(f"Entropy production against finite difference: {worst_entropy:.1e} (relative)")
print(f"Common temperature: net/gross heat {worst_balance:.1e}, "
      f"worst single event {worst_event:.1e}")
print(f"Gross emission heat at 300 K: {gross_eq*WCM3:.3e} W/cm^3")
print(f"Spurious heat at 300 K, linear f: {linear_heat*WCM3:.3e} W/cm^3 "
      f"({linear_heat/gross_eq*100:.3f} % of gross)")
print(f"Spurious heat at 300 K, unpaired meshes: {unpaired_heat*WCM3:.3e} W/cm^3 "
      f"({unpaired_heat/gross_eq*100:.3f} % of gross)")
print(f"Rounded jumps: energy defect {rounding_loss*100:.2f} % of hot-electron heat")
print(f"Interpolation error, 20 and 10 meV nodes: {err_20:.3e}, {err_10:.3e}; "
      f"ratio {err_20/err_10:.2f}")
print(f"Cap constant {CAP:.1f}; loss-rate bound {bound:.1f} 1/ps; "
      f"positive f for steps below {1e3/bound:.2f} fs")
print(f"Without cap, for the Euler step used here: f first non-positive at {failure[0]*1e3:.0f} fs, "
      f"node {failure[1]*1e3:.0f} meV, f = {failure[2]:.2e}")
print(f"Cooling, Euler step {DT*1e3:.1f} fs. Ratios below are to the computed heat:")
print("t(ps)  mean E(meV)  T_eff(K)  heat(W/cm^3)  Fermi f ratio  300 K phonon ratio")
for t, f, N in saved:
    T_eff = temperature_of(f)
    heat = table.heat(f, N)
    thermal = table.heat(fermi(T_eff, g @ f)[0], N)
    print(f"{t:4.1f}  {g@(nodes*f)/(g@f)*1e3:9.2f}  {T_eff:9.1f}  {heat*WCM3:12.4e}"
          f"  {thermal/heat:10.4f}  {table.heat(f, N_lat)/heat:12.5f}")
print(f"Largest share of gross energy exchange in capped events: {max(capped):.2e}")
print(f"Energy lost by electrons {lost*1e21*const.e:.5e} J/cm^3; "
      f"gained by phonons {gained*1e21*const.e:.5e} J/cm^3")
print(f"Relative energy drift over run {drift:.1e}; doubling the time step changes "
      f"final electron energy by {step_change*100:.3f} %")
print(f"Largest rise of a phonon occupation {np.max(N_end-N_lat):.3e}")
print(f"Omitted f-type phonons (47, 59 meV; 2e8 eV/cm): {f_ratio*100:.1f} % extra heat")
print(f"Nonparabolicity {alpha:.1f}/eV: heat-weighted final-state factor {dos_mean:.3f}")
print(f"Mass anisotropy: acoustic heat factor about {mass_factor:.3f} (elastic estimate)")
print(f"Scattering {scatter:.2f} 1/ps per electron; broadening {HBAR*scatter*1e3:.2f} meV")
print(f"Screening: Debye q {q_debye:.3f}, mean acoustic q {q_ac:.3f} 1/nm; "
      f"squared ratio {(q_debye/q_ac)**2:.4f}")
print("PASS")
```

Running it gives:

```
Mass 0.3214 m_e; valleys 6; density 1.0e+18 cm^-3
Acoustic potential 6.0 eV; g-type field 1.10e+09 eV/cm
Sound speed 9.0 nm/ps; bending -0.2 nm^2/ps; mass density 2330 kg/m^3
g-type quantum 62.0 meV; node spacing 10.0 meV; top 1.50 eV; q bin 0.10 1/nm
Nodes 151; phonon bins 144; paired events 13791
Electrons 1200 K, lattice 300 K; chemical potential -557.4 meV; largest f 4.54e-03
Sample event: E_lo 32.420, E_hi 94.420 meV
  lower shares on nodes  30 meV: 0.7580, 40 meV: 0.2420
  upper shares on nodes  90 meV: 0.5580, 100 meV: 0.4420
  emission 2.0416e+16, absorption 3.3791e+15 events/(cm^3 ps)
Heat acoustic: paired 4.8002e+08, direct k,k' sum 4.8024e+08 W/cm^3
Heat g-type: paired 3.8656e+10, direct k,k' sum 3.8691e+10 W/cm^3
Total heat 3.9136e+10 W/cm^3 = 0.2443 eV/ps per electron
Heat with electrons at 200 K: -3.408e+09 W/cm^3
Random states, relative energy defect 3.0e-16, number 6.7e-17
Smallest cap s: mild states 1.000, rough states 0.224
Entropy production against finite difference: 3.9e-08 (relative)
Common temperature: net/gross heat 4.2e-16, worst single event 3.1e-13
Gross emission heat at 300 K: 5.610e+09 W/cm^3
Spurious heat at 300 K, linear f: 8.672e+04 W/cm^3 (0.002 % of gross)
Spurious heat at 300 K, unpaired meshes: 9.854e+07 W/cm^3 (1.756 % of gross)
Rounded jumps: energy defect 3.19 % of hot-electron heat
Interpolation error, 20 and 10 meV nodes: 7.265e-04, 1.593e-04; ratio 4.56
Cap constant 4.0; loss-rate bound 127.7 1/ps; positive f for steps below 7.83 fs
Without cap, for the Euler step used here: f first non-positive at 711 fs, node 1480 meV, f = -3.54e-16
Cooling, Euler step 1.0 fs. Ratios below are to the computed heat:
t(ps)  mean E(meV)  T_eff(K)  heat(W/cm^3)  Fermi f ratio  300 K phonon ratio
 0.0     155.07     1200.0    3.9136e+10      1.0000       1.00000
 0.1     132.84     1028.1    3.2190e+10      1.0216       1.00039
 0.2     114.65      887.5    2.6224e+10      1.0418       1.00105
 0.5      78.52      608.5    1.3512e+10      1.0997       1.00556
 1.0      53.81      418.2    4.0575e+09      1.3353       1.03251
Largest share of gross energy exchange in capped events: 2.15e-08
Energy lost by electrons 1.62238e-02 J/cm^3; gained by phonons 1.62238e-02 J/cm^3
Relative energy drift over run 8.9e-13; doubling the time step changes final electron energy by -0.058 %
Largest rise of a phonon occupation 5.628e-03
Omitted f-type phonons (47, 59 meV; 2e8 eV/cm): 27.3 % extra heat
Nonparabolicity 0.5/eV: heat-weighted final-state factor 1.251
Mass anisotropy: acoustic heat factor about 1.348 (elastic estimate)
Scattering 7.27 1/ps per electron; broadening 4.79 meV
Screening: Debye q 0.122, mean acoustic q 2.481 1/nm; squared ratio 0.0024
PASS
```
